# Seitz's Forty-Generation Avalanche Criterion and Its Logarithmic Dependence on Damage Threshold

## A hundredfold change that costs seven doublings

In a model insulating crystal 1 cm thick, under a field of 1 MV/cm, let the energy needed to damage the lattice rise from 0.3 to 30 eV per atom. The number of electrons an avalanche must contain rises a hundredfold, from \(1.9\times10^{11}\) to \(1.9\times10^{13}\). The number of doublings needed to produce them rises only from 37.5 to 44.1.

Seitz's criterion puts the count at about forty. Starting from one electron,

\[
2^{40}=1\,099\,511\,627\,776\approx1.1\times10^{12}.
\]

This is arithmetic. The physics lies in why about \(10^{12}\) electrons should be needed, and in whether one avalanche can supply them.

## Doubling and random ionization

Let \(\alpha\) be the mean number of ionizations per electron per unit length of drift. The mean population obeys \(dN/dz=\alpha N\), so with one starting electron

\[
N(L)=e^{\alpha L}=2^i,\qquad i=\frac{\alpha L}{\ln2}.
\]

Here \(i\) counts doublings of the mean. Forty doublings correspond to \(\alpha L=40\ln2=27.7\) mean ionization lengths.

Individual avalanches fluctuate. With \(y=\alpha z\), the probability \(P_n\) of having \(n\) electrons obeys

\[
\frac{dP_n}{dy}=(n-1)P_{n-1}-nP_n,\qquad P_n=e^{-y}q^{n-1},\quad q=1-e^{-y}.
\]

To verify the solution, use \(dq/dy=e^{-y}=1-q\). Both sides then equal \(e^{-y}q^{n-2}[(n-1)-nq]\). For a large mean \(M=e^y\), the ratio \(x=n/M\) has density \(e^{-x}\). Its logarithm has mean \(\Gamma'(1)=-\gamma\), where \(\gamma\) is Euler's constant, and variance \(\Gamma''(1)-\Gamma'(1)^2=\pi^2/6\). Dividing by \(\ln2\) gives an offset of \(-0.83\) and a standard deviation of 1.85 generations. A criterion for the mean therefore cannot fix the fate of one avalanche to a fraction of a generation.

## Heat left by the passing packet

Gaussian units are used, \(F\) is the magnitude of the field, and \(e>0\). The drift velocity \(v\) and the isotropic diffusion constant \(D\) are taken as uniform. Define

\[
a=\frac Dv,\qquad \varepsilon_c=eFa .
\]

The characteristic energy \(\varepsilon_c\) equals \(kT_e\) for a Maxwellian electron gas obeying the Einstein relation. The electron density satisfies

\[
\frac{\partial n}{\partial t}=D\nabla^2n-v\frac{\partial n}{\partial z}+\alpha vn .
\]

Writing \(n=e^{\alpha vt}G\) cancels the growth term and leaves ordinary drift and diffusion for \(G\). In an unbounded medium, \(G\) is a Gaussian centred at \(z=vt\), with variance \(2Dt\) in each direction. With \(s=vt\), so that \(Dt=as\), the density on the axis at \(z=L\) is

\[
n=\frac{1}{(4\pi as)^{3/2}}\exp\!\left[\alpha s-\frac{(L-s)^2}{4as}\right].
\]

The field does work at the rate \(eFvn\) per unit volume. The diffusion current changes this by a fraction of about \(\alpha a\), or \(3\times10^{-5}\) in the example, and is dropped. Since \(v\,dt=ds\), the energy density left on the axis is

\[
Q=eF\int_0^\infty\frac{ds}{(4\pi as)^{3/2}}
\exp\!\left[\alpha s-\frac{(L-s)^2}{4as}\right].
\]

Expanding the square turns the exponent into

\[
\frac{L}{2a}-\frac ps-qs,\qquad
p=\frac{L^2}{4a},\quad q=\frac{1-4a\alpha}{4a},
\]

where \(q\) now has this new meaning. The integral needed is

\[
J=\int_0^\infty s^{-3/2}e^{-p/s-qs}\,ds
=2\int_0^\infty e^{-py^2-q/y^2}\,dy,\qquad s=y^{-2}.
\]

Put \(w=\sqrt p\,y-\sqrt q/y\), so that \(py^2+q/y^2=w^2+2\sqrt{pq}\). The substitution \(y\to\sqrt{q/p}/y\) leaves \(w^2\) unchanged and replaces \(dy\) by \(\sqrt{q/p}\,dy/y^2\). Averaging the two equal forms gives

\[
\int_0^\infty e^{-w^2}dy
=\frac12\int_0^\infty e^{-w^2}\left(1+\frac{\sqrt{q/p}}{y^2}\right)dy
=\frac1{2\sqrt p}\int_{-\infty}^{\infty}e^{-w^2}dw
=\frac{\sqrt\pi}{2\sqrt p}.
\]

Hence \(J=\sqrt{\pi/p}\,e^{-2\sqrt{pq}}\). The prefactor is \((4\pi a)^{-3/2}\,2\sqrt{\pi a}/L=1/(4\pi aL)\), so for \(4a\alpha<1\)

\[
Q=\frac{eF}{4\pi aL}
\exp\!\left[\frac{L}{2a}\left(1-\sqrt{1-4a\alpha}\right)\right].
\]

## Leading order and first correction

For small \(a\alpha\), \(1-\sqrt{1-4a\alpha}=2a\alpha+2a^2\alpha^2+\cdots\). The exponent becomes \(\alpha L+\alpha^2aL+\cdots\), and if \(\alpha^2aL\) is also small,

\[
Q=\frac{eF\,e^{\alpha L}}{4\pi aL}
\left(1+\alpha^2aL+\cdots\right).
\]

The leading term is the field work per unit length, \(NeF\), spread over the area \(2\pi\sigma^2=4\pi aL\), where \(\sigma^2=2aL\) is the transverse variance at the anode. The correction comes from longitudinal spreading. Electrons ahead of the centre pass \(z=L\) before the packet has grown to \(e^{\alpha L}\), and those behind pass after it has grown further. In the integral for \(Q\), the weight at \(\alpha=0\) has mean \(s=L\) and variance \(2aL\). Because growth is exponential, the late electrons add more than the early ones lose, and the average of \(e^{\alpha(s-L)}\) is \(1+\alpha^2aL+\cdots\).

Let damage begin when \(Q=u=n_aw\), with \(n_a\) atoms per unit volume and \(w\) the damage energy per atom. This counts all field work as lattice heat. Using \(a=\varepsilon_c/(eF)\), the leading result is

\[
N_c=\frac{4\pi aLu}{eF}
=\frac{4\pi\varepsilon_cLu}{(eF)^2},
\qquad i_c=\log_2N_c .
\]

With the correction, \(\alpha L+\alpha^2aL=\ln N_c\). Replacing \(\alpha\) by \((\ln N_c)/L\) in the small term gives

\[
i_c\simeq\log_2N_c-\frac{a(\ln N_c)^2}{L\ln2}.
\]

At fixed \(F\), \(L\) and \(\varepsilon_c\), multiplying \(u\) by \(s\) adds \(\log_2s\) generations at leading order. A decade adds 3.32, and the two decades of the opening add 6.64.

## The numbers

Take \(\varepsilon_c=1\) eV, \(n_a=5\times10^{22}\) cm\(^{-3}\) and \(w=3\) eV, a rough energy for taking the lattice apart. Then \(u=1.5\times10^{23}\) eV/cm\(^3\), \(a=10^{-6}\) cm and \(\sigma=14\) µm. The effective area is \(1.26\times10^{-5}\) cm\(^2\), and

\[
N_c=\frac{(1.257\times10^{-5})(1.5\times10^{23})}{10^6}
=1.9\times10^{12},\qquad i_c=40.8 .
\]

The required ionization coefficient is 28.3 cm\(^{-1}\). The first correction is \((28.26)^2\times10^{-6}=0.080\%\) of the heat, which agrees with direct integration over the packet. It lowers the count by about 0.001 generation.

For a second case, keep everything fixed except \(L\), reduced to 0.1 mm. Then \(N_c\) falls a hundredfold and the leading count becomes 34.1. The correction grows to \(10^{-6}(23.7)^2/10^{-2}\approx5.6\%\), or 0.08 generation. With these model values at 1 MV/cm, forty thus belongs to a thickness of about 0.6 cm.

A simpler account lets every electron fall through the whole thickness and heat the whole tube. It gives the same number, because \(L\) cancels in \(NeFL/(2\pi\sigma^2L)=u\). The total work is different:

\[
W=eF\int_0^L e^{\alpha z}dz=\frac{eF(N-1)}{\alpha}.
\]

This is 0.011 J, against 0.30 J in the simpler account. Most electrons are born near the anode, and most of the work is done within a few ionization lengths of it, each 354 µm. The criterion therefore marks the onset of damage at the anode end, not destruction of the whole path.

## How little the breakdown field moves

To turn a required population into a field, take the model \(\alpha=(eF/E_g)e^{-H/F}\), with gap \(E_g=9\) eV and \(H=8\) MV/cm. The breakdown field \(F_B\) satisfies \(\alpha L=\ln N_c\). Since \(d\ln\alpha/d\ln F=1+H/F\) and \(N_c\propto u/F^2\), varying \(u\) at fixed \(L\) and \(\varepsilon_c\) gives

\[
\alpha L\left(1+\frac H{F_B}\right)d\ln F_B
=d\ln u-2\,d\ln F_B,
\]

\[
\frac{d\ln F_B}{d\ln u}
=\frac1{\alpha L(1+H/F_B)+2}=0.0038 .
\]

The model gives \(F_B=0.970\) MV/cm, and a tenfold larger \(u\) raises it by 0.85%. The logarithm makes the required \(\alpha\) insensitive to \(u\), and the steep \(\alpha(F)\) weakens the effect further.

## Space charge intervenes first

So far the field has been left undisturbed. The electrons form a ball of width \(\sigma\), while the holes, taken as immobile, trail over a length \(1/\alpha\). Since \(\alpha\sigma=0.04\), few holes lie near the ball; they change its peak field by only about a tenth and are neglected. With dielectric constant \(\kappa\), Gauss's law gives the ball's field at \(r=x\sigma\):

\[
F_{\rm ball}=\frac{Ne}{\kappa\sigma^2}\,
\frac{\operatorname{erf}(x/\sqrt2)-\sqrt{2/\pi}\,x e^{-x^2/2}}{x^2}.
\]

The last factor has its maximum \(c=0.214\) at \(x=1.37\). Equality with the applied field occurs at \(N_{\rm sc}=\kappa\sigma^2F/(ce)\), so

\[
\frac{N_c}{N_{\rm sc}}
=\frac{2\pi\sigma^2u}{eF}\,\frac{ce}{\kappa\sigma^2F}
=\frac c4\,\frac{u}{\kappa F^2/8\pi}.
\]

Thickness and electron energy cancel. What remains compares the damage energy density with the energy density of the applied field. For \(\kappa=6\) that quotient is \(9.0\times10^4\), and \(N_c/N_{\rm sc}=4.8\times10^3\), or 12.2 generations.

The packet is narrower earlier in its path, where \(\sigma^2\propto z\). If diffusion alone set its width, the fields would become equal at generation 28, after 0.69 cm, with \(2.7\times10^8\) electrons.

Repulsion between the electrons matters sooner. If drift velocity is proportional to field, an extra field \(F_{\rm ball}\) acting over one ionization length shifts electrons by about \(F_{\rm ball}/(\alpha F)\) relative to the packet's centre. This shift reaches \(\sigma\) when \(F_{\rm ball}/F=\alpha\sigma\approx0.03\), near generation 23. The packet then swells, which weakens its field for a given number of electrons, so generation 28 does not predict when the fields become equal. Even a 3% change in field matters: with \(1+H/F=9\) in the ionization model above, it changes \(\alpha\) by about 27%.

Uniform drift and a constant \(\alpha\) have therefore failed well before generation forty. The criterion remains an energy budget for an undisturbed field; it does not show that a single avalanche reaches \(10^{12}\) electrons. The later evolution requires a calculation with the changing field.

## Too thin for forty generations

Energy conservation sets a separate limit when only electrons ionize. Let the holes stay immobile, let the first electron start at rest at \(z=0\), let the lattice supply no energy, let the electrons exchange no energy with one another, and let each ionization cost at least \(E_g\). For electrons with kinetic energies \(K_j\) at positions \(z_j\), define

\[
\Phi=\sum_j2^{(K_j-eFz_j)/E_g}.
\]

Motion in the field leaves each term unchanged, and energy loss lowers it. In an ionization, \(K\) is replaced by \(K_1+K_2\le K-E_g\). By convexity,

\[
2^{K_1/E_g}+2^{K_2/E_g}\le1+\tfrac12\,2^{K/E_g}\le2^{K/E_g},
\]

where the last step uses \(K\ge E_g\). So \(\Phi\) never rises above its initial value 1. Counting electrons as they reach \(z=L\) gives \(N\le2^{eFL/E_g}\).

Forty generations at 1 MV/cm thus need at least \(40\times9/10^6\) cm \(=3.6\) µm. A 10 nm film at 10 MV/cm has a potential-energy drop of 1.11 gaps, which allows at most two electrons under these assumptions. If holes drifting back can also ionize, they start new electrons near the cathode and the bound no longer holds.

Combining this limit with the leading formula for \(i_c\) gives a thickness of 2.6 µm and 28.9 generations. There, however, the correction parameter \(a(\ln N_c)^2/L\) is about 1.5, and ionization takes up a fraction \(\ln2\), about 69%, of the field work. That thickness is a scale, not an accurate threshold.

## Beside real crystals

The gap, atom density, dielectric constant and field lie roughly in the regime of alkali-halide crystals; \(\varepsilon_c\), \(w\) and \(H\) are model choices. A centimetre at 1 MV/cm means a megavolt across the sample. Real crystals also trap electrons. If trapping is permanent with an assumed length of 100 µm, net growth requires \(\alpha-1/(100\ \text{µm})=(\ln N_c)/L\), and the model field rises by 19%, far more than for a tenfold change in \(u\). The largest failure is still that of the uniform field.

Other omissions are smaller here. At a cost of \(E_g\) each, ionizations take a fraction \(\alpha E_g/(eF)\), about 0.025%, of the field work. Heat spreads about 1 µm during transit, for a rough diffusivity of 0.03 cm\(^2\)/s and a drift velocity of \(10^7\) cm/s, against a packet width of 14 µm. The one-band tunnelling exponent across the gap is about 1800, so that source of carriers is negligible. Setting \(\varepsilon_c\) to the 300 K thermal energy would remove 5.3 generations, which shows how a narrower packet concentrates the heat. The numerical output below lists the values used.

## Computed values

```
Input thickness = 1.0 cm; field = 1.0 MV/cm
Input gap = 9.0 eV; characteristic energy = 1.0 eV
Input atom density = 5.0e+22 cm^-3; kappa = 6.0
Input damage energy = 3.0 eV/atom; H = 8.0 MV/cm
Electrons after 40 doublings = 1099511627776 = 1.0995e+12
Doublings for 1e12 electrons = 39.86
Mean ionization lengths in 40 doublings = 27.73
Damage energy density u = 1.50e+23 eV/cm^3
Transverse sigma at anode = 14.14 um
Effective tube area = 1.257e-05 cm^2
Critical electron number = 1.885e+12
Critical generations = 40.78
Scan w = 0.3 eV/atom: N = 1.88e+11, generations (integrated packet) = 37.45
Scan w = 1.0 eV/atom: N = 6.28e+11, generations (integrated packet) = 39.19
Scan w = 3.0 eV/atom: N = 1.88e+12, generations (integrated packet) = 40.78
Scan w = 10.0 eV/atom: N = 6.28e+12, generations (integrated packet) = 42.51
Scan w = 30.0 eV/atom: N = 1.88e+13, generations (integrated packet) = 44.10
Generations added per decade of threshold = 3.322
Required ionization coefficient = 28.26 cm^-1
Mean ionization length 1/alpha = 354 um
Doubling length = 245 um
Field work per electron per doubling length = 24.5 keV
Gap / that work = 3.67e-04
Total field work = 1.068e-02 J
Full-fall bookkeeping work = 3.020e-01 J
Full-fall / actual work = 28.3
Model breakdown field = 0.9704 MV/cm
d ln(F_B)/d ln(u) = 0.00379
Breakdown field at 10 times u = 0.9786 MV/cm
Rise of F_B for 10 times u = 0.85 %
Trapping length assumed = 100 um
Breakdown field with trapping = 1.1573 MV/cm
Rise of F_B from trapping = 19.3 %
Gaussian-ball field coefficient c = 0.2140
Radius of maximum ball field = 1.369 sigma
Field energy density = 1.658e+18 eV/cm^3
u / field energy density = 9.048e+04
Space-charge number at anode sigma = 3.894e+08
Same in generations = 28.54
N_c / N_sc = 4.840e+03, or 12.24 generations
Fields equal on the way at generation = 27.99
Position there = 0.687 cm; electrons = 2.67e+08
Packet sigma / ionization length = 0.040
Energy-limited minimum thickness = 2.60 um
Generations required at that thickness = 28.87
10 nm film at 10 MV/cm: energy drop / gap = 1.11
Single-seed spread = 1.85 generations
Single-seed mean-log offset = -0.83 generations
Longitudinal-spreading heat correction = 0.080 %
Heat inputs: 0.03 cm^2/s; drift 1e+07 cm/s
Heat spread during transit = 1.10 um
One-band tunnelling exponent = 1844 (dimensionless)
300 K energy = 0.0259 eV; cold shift = -5.27 generations
```
